# Why does the APW+lo kinetic energy need a surface term, and what is its sign?

**Question**

I am setting up a basis of augmented plane waves with local orbitals (APW+lo), and I want to converge the Cu 3d levels in $RK_{\max}$, the sphere radius times the plane-wave cutoff. My basis functions match at the sphere in value but not in slope. I know how $-\tfrac12\nabla^2$ acts on a plane wave and on a solution of the radial equation, so I would like to apply it in each region, integrate, and add the two pieces.

The surface of a sphere has no volume, so why should it contribute? If it does, with which sign? Does it affect the local orbitals, which vanish there? And can I still read a lower eigenvalue as a better one? I would like to see two independent derivations, with the assumptions of each.

**Answer**

The surface contributes. Let $\psi$ and $\phi$ be continuous Bloch functions of the same wave vector, smooth on either side of a sphere of radius $R$. Then

$$
\frac12\int\nabla\psi^*\!\cdot\nabla\phi\,d^3r
=-\frac12\int_{\rm pw}\psi^*\nabla^2\phi\,d^3r
+\frac12\oint\psi^*\left[\partial_r\phi\big|_{\rm in}-\partial_r\phi\big|_{\rm out}\right]dS. \tag{1}
$$

The label "pw" means piecewise: integrate over the sphere and over the interstitial region separately, and add. Both radial derivatives point away from the centre of the sphere. The first term on the right is the one you propose to compute. The second, which I call $T^S$, must be kept if the eigenvalues are to be upper bounds.

## Conventions and basis

I use Hartree atomic units and the nonrelativistic Hamiltonian $H=-\tfrac12\nabla^2+V$. The potential is real, periodic, fixed and bounded above, and it is continuous apart from a Coulomb singularity at the nucleus. The cell has volume $\Omega$ and contains one sphere, centred at the origin; with several non-overlapping spheres, each adds its own surface term. The eigenvalues of $H$ at Bloch vector $\mathbf k$ are $\lambda_1\le\lambda_2\le\dots$, counted from the bottom.

The spherical harmonics $Y_{lm}$ are orthonormal, $d\omega$ is the element of solid angle, and $dS=R^2d\omega$. A prime denotes a derivative with respect to the argument, and a dot a derivative with respect to energy.

**Radial functions.** With $V_0(r)$ the spherical average of $V$, define

$$
h_l=-\frac1{2r^2}\frac{d}{dr}r^2\frac{d}{dr}+\frac{l(l+1)}{2r^2}+V_0(r).
$$

Let $u_l$ be the real solution regular at the origin, normalised at every energy by $\int_0^Ru_l^2r^2dr=1$. At a chosen linearisation energy $E_l$, for which I require $u_l(R)\ne0$,

$$
(h_l-E_l)u_l=0,\qquad (h_l-E_l)\dot u_l=u_l,\qquad \int_0^Ru_l\dot u_l\,r^2dr=0.
$$

The second and third relations are the energy derivatives of the radial equation and of the normalisation. Multiply the second by $r^2u_l$ and the first by $r^2\dot u_l$, and subtract. This gives $\tfrac12[r^2(\dot u_lu_l'-u_l\dot u_l')]'=r^2u_l^2$, whose integral is the Wronskian relation

$$
R^2\left[\dot u_l(R)\,u_l'(R)-u_l(R)\,\dot u_l'(R)\right]=2. \tag{2}
$$

**Augmented plane waves.** For $\mathbf K=\mathbf k+\mathbf G$, with $\mathbf G$ a reciprocal lattice vector and $K\le K_{\max}$, the function outside the sphere is

$$
\phi_{\mathbf K}=\frac{e^{i\mathbf K\cdot\mathbf r}}{\sqrt\Omega}=\sum_{lm}c_{lm}\,j_l(Kr)\,Y_{lm}(\hat{\mathbf r}),\qquad
c_{lm}(\mathbf K)=\frac{4\pi i^l}{\sqrt\Omega}Y_{lm}^*(\hat{\mathbf K}).
$$

Inside, replace $c_{lm}j_l(Kr)$ by $A_{lm}u_l(r)$ for $l\le L$, and leave the components with $l>L$ as they are. Continuity at $r=R$ fixes

$$
A_{lm}(\mathbf K)=c_{lm}(\mathbf K)\,\frac{j_l(KR)}{u_l(R)}. \tag{3}
$$

No coefficient is left to match the slope. Define the kink of a function as its inner slope minus its outer slope:

$$
J_\phi(\hat{\mathbf r})=\partial_r\phi\big|_{\rm in}-\partial_r\phi\big|_{\rm out}=\sum_{l\le L}\sum_mJ_{lm}Y_{lm}(\hat{\mathbf r}).
$$

With $D_l=u_l'(R)/u_l(R)$, an augmented plane wave has

$$
J_{lm}=c_{lm}\left[D_l\,j_l(KR)-Kj_l'(KR)\right]. \tag{4}
$$

**Local orbitals.** For each $l\le L$ and each $m$, add the function that equals $\chi_l(r)Y_{lm}$ inside the sphere and zero outside, repeated from cell to cell with the Bloch phase. Here

$$
\chi_l=a\,u_l+b\,\dot u_l,\qquad a=\dot u_l(R),\qquad b=-u_l(R). \tag{5}
$$

These coefficients make $\chi_l(R)=0$, and their common scale does not affect the eigenvalues. By (2), $\chi_l'(R)=2/R^2$, while the outer slope is zero. A local orbital therefore has a kink, whatever $E_l$ is chosen.

Every basis function is thus continuous and has a kink that is a finite sum of harmonics. Near the nucleus its gradient is bounded and its second derivatives grow no faster than $1/r$, so they are square-integrable.

## Derivation 1: the energy form and Green's identity

This route starts from the variational principle for the form

$$
\mathcal E[\psi,\phi]=\frac12\int\nabla\psi^*\!\cdot\nabla\phi\,d^3r+\int\psi^*V\phi\,d^3r. \tag{6}
$$

Its domain consists of the Bloch functions with a square-integrable gradient. Hardy's inequality controls the Coulomb term by the gradient term, so the form is closed and bounded below, and the min–max theorem applies to it.

**Step 1: a kinked function lies in the domain.** Take a smooth vector field $\mathbf F$ that vanishes outside a neighbourhood of the spherical surface. The divergence theorem, applied on each side, gives

$$
\int\phi\,\nabla\!\cdot\mathbf F\,d^3r=-\int_{\rm pw}\nabla\phi\cdot\mathbf F\,d^3r+\oint(\phi_{\rm in}-\phi_{\rm out})\,\mathbf F\cdot\hat{\mathbf r}\,dS.
$$

The last integral vanishes because $\phi$ is continuous. The gradient of $\phi$ in the sense of distributions is therefore its piecewise gradient, which is bounded. Hence $\phi$ is an admissible trial function, and the gradient integral in (6) is the plain sum of its two regional parts.

**Step 2: the sphere.** Use the product rule

$$
\nabla\!\cdot(\psi^*\nabla\phi)=\nabla\psi^*\!\cdot\nabla\phi+\psi^*\nabla^2\phi
$$

and integrate it over the sphere with a small ball of radius $\rho$ removed around the nucleus. The flux through the small ball is of order $\rho^2$, since $\psi^*\nabla\phi$ is bounded, and it vanishes as $\rho\to0$. At $r=R$ the outward normal is $+\hat{\mathbf r}$, so

$$
\int_{\rm in}\nabla\psi^*\!\cdot\nabla\phi\,d^3r=-\int_{\rm in}\psi^*\nabla^2\phi\,d^3r+\oint\psi^*\,\partial_r\phi\big|_{\rm in}\,dS. \tag{7}
$$

**Step 3: the interstitial region.** Its boundary consists of the cell faces and the sphere. The Bloch phases of $\psi^*$ and $\nabla\phi$ cancel, so their product is periodic. Opposite faces have opposite normals, and their fluxes cancel in pairs. On the sphere, the normal pointing out of the interstitial region is $-\hat{\mathbf r}$, so

$$
\int_{\rm out}\nabla\psi^*\!\cdot\nabla\phi\,d^3r=-\int_{\rm out}\psi^*\nabla^2\phi\,d^3r-\oint\psi^*\,\partial_r\phi\big|_{\rm out}\,dS. \tag{8}
$$

**Step 4: add.** Because $\psi$ is continuous, the same boundary value $\psi^*$ appears in (7) and (8). Half their sum is (1), with

$$
T^S[\psi,\phi]=\frac{R^2}{2}\int\psi^*(R\hat{\mathbf r})\,J_\phi(\hat{\mathbf r})\,d\omega. \tag{9}
$$

The term pairs the value of the bra with the kink of the ket. Its sign comes from the opposite normals of the two regions.

**Step 5: the bound.** For linearly independent basis functions $\phi_i$, define the overlap matrix $O_{ij}=\int\phi_i^*\phi_j\,d^3r$ and the piecewise matrix $H^{\rm pw}_{ij}=\int_{\rm pw}\phi_i^*H\phi_j\,d^3r$. By (1), $\mathcal E[\phi_i,\phi_j]=H^{\rm pw}_{ij}+T^S_{ij}$. The stationary values of the Rayleigh quotient in the span of the basis therefore solve

$$
\left(H^{\rm pw}+T^S\right)\mathbf v=\tilde\lambda\,O\,\mathbf v. \tag{10}
$$

The min–max theorem gives $\lambda_n$ as the minimum, over all $n$-dimensional subspaces of the domain, of the largest Rayleigh quotient in the subspace. The value $\tilde\lambda_n$ is the same minimum restricted to subspaces of the span. A restriction cannot lower a minimum, so

$$
\tilde\lambda_n\ge\lambda_n. \tag{11}
$$

By the same argument, raising $K_{\max}$ at fixed $R$, $L$ and $E_l$ cannot raise any $\tilde\lambda_n$.

This route also shows what the surface term does in the variation. Stationarity against an arbitrary admissible $\psi$ requires

$$
\int_{\rm pw}\psi^*(H-\lambda)\phi\,d^3r+\frac12\oint\psi^*J_\phi\,dS=0.
$$

Choosing $\psi$ to vanish near the surface gives the Schrödinger equation in each region. The remaining choices then give $J_\phi=0$. The slope condition that was left out of the basis returns as a condition of stationarity.

## Derivation 2: round off the kink and take the limit

This route starts from the operator $H$, which by the Kato–Rellich theorem is self-adjoint on the Bloch functions with square-integrable second derivatives. A kinked function is outside that domain. I replace it by a nearby function inside the domain, evaluate the kinetic matrix element in two ways, and let the change shrink to zero. Green's identity for the two regions is not used.

**Step 1: the rounding.** Put $x=r-R$, and choose $\varepsilon<R$ small enough that the shell $|x|<\varepsilon$ lies within the cell. Define

$$
w(x)=\frac{(\varepsilon-|x|)^2}{4\varepsilon}\quad\text{for }|x|<\varepsilon,\qquad w(x)=0\quad\text{elsewhere}.
$$

Both $w$ and $w'$ vanish at $x=\pm\varepsilon$. At the centre, $w'(0^-)=+\tfrac12$ and $w'(0^+)=-\tfrac12$, so $w$ has a kink of unit size. In either half of the shell,

$$
0\le w\le\frac\varepsilon4,\qquad |w'|\le\frac12,\qquad w''=\frac1{2\varepsilon}.
$$

Now set

$$
\phi_\varepsilon=\phi-J_\phi(\hat{\mathbf r})\,w(r-R), \tag{12}
$$

and construct $\psi_\varepsilon$ in the same way. The kink of $\phi_\varepsilon$ is $J_\phi-J_\phi=0$. Its tangential derivatives are continuous too, because its inner and outer values agree over the whole surface. So $\phi_\varepsilon$ has a continuous gradient across the shell and square-integrable second derivatives. It lies in the domain of $H$, and its Laplacian may be computed point by point.

**Step 2: evaluate in momentum space.** Expand $\phi_\varepsilon$ and $\psi_\varepsilon$ in the complete set $e^{i\mathbf K\cdot\mathbf r}/\sqrt\Omega$, with coefficients $\alpha_{\mathbf K}$ and $\beta_{\mathbf K}$. On this domain the gradient multiplies a coefficient by $i\mathbf K$, and $-\nabla^2$ multiplies it by $K^2$. Parseval's theorem, used twice, gives

$$
-\frac12\int\psi_\varepsilon^*\nabla^2\phi_\varepsilon\,d^3r
=\frac12\sum_{\mathbf K}K^2\beta_{\mathbf K}^*\alpha_{\mathbf K}
=\frac12\int\nabla\psi_\varepsilon^*\!\cdot\nabla\phi_\varepsilon\,d^3r. \tag{13}
$$

The gradient of the correction $J_\phi w$ is bounded independently of $\varepsilon$, and it is confined to a shell whose volume is of order $\varepsilon$. The right side of (13) therefore tends to the left side of (1).

**Step 3: evaluate in real space.** Write $\nabla^2=\partial_r^2+(2/r)\partial_r+\Lambda/r^2$, where $\Lambda Y_{lm}=-l(l+1)Y_{lm}$. Inserting (12) on the left of (13) gives

$$
-\frac12\int_{\rm pw}\psi_\varepsilon^*\nabla^2\phi\,d^3r
+\frac12\int_{\rm shell}\psi_\varepsilon^*\left[J_\phi w''+\frac2rJ_\phi w'+\frac{w}{r^2}\Lambda J_\phi\right]d^3r.
$$

Since $\psi_\varepsilon\to\psi$ uniformly, the first integral tends to the piecewise term of (1). In the second, the term with $w'$ has a bounded integrand and is of order $\varepsilon$. The term with $w$ is of order $\varepsilon^2$, because $\Lambda J_\phi$ is a finite sum of harmonics and is bounded. The term with $w''$ is an average over the thickness of the shell:

$$
\frac12\cdot\frac1{2\varepsilon}\int_{R-\varepsilon}^{R+\varepsilon}r^2dr\int\psi_\varepsilon^*J_\phi\,d\omega
\;\longrightarrow\;\frac{R^2}{2}\int\psi^*(R\hat{\mathbf r})\,J_\phi\,d\omega.
$$

The limit follows from the continuity of $\psi$, and it is $T^S$ as given in (9). Equating the limits of the two sides of (13) proves (1) a second time.

This answers the objection about zero volume. The shell has thickness $2\varepsilon$, but the curvature needed to turn the slope within it is proportional to $1/(2\varepsilon)$, so their product stays finite. In the language of distributions,

$$
-\tfrac12\nabla^2\phi=-\tfrac12(\nabla^2\phi)_{\rm pw}+\tfrac12J_\phi\,\delta(r-R).
$$

**Step 4: the bound.** Round off every function of a finite, linearly independent basis. The resulting matrices of $H$ and of the overlap tend to $H^{\rm pw}+T^S$ and $O$. For small $\varepsilon$ the rounded functions are still independent; call their Ritz values $\tilde\lambda_n(\varepsilon)$.

The span of the lowest $n$ Ritz vectors contains a nonzero function orthogonal to the lowest $n-1$ eigenfunctions of $H$, since this imposes $n-1$ linear conditions on $n$ coefficients. Expanding that function in eigenfunctions of $H$ shows that its mean energy is at least $\lambda_n$. Expanding it in the Ritz vectors shows that its mean energy is at most $\tilde\lambda_n(\varepsilon)$. Hence $\tilde\lambda_n(\varepsilon)\ge\lambda_n$.

Because $O$ is positive definite, the eigenvalues of the finite problem depend continuously on its matrices. The inequality survives the limit $\varepsilon\to0$, which proves (11) for the eigenvalues of (10).

## What each route assumes

**Route 1** takes the gradient form (6) as the definition of the energy, together with the min–max theorem for closed forms. It needs the divergence theorem in each region and the cancellation of the fluxes through the cell faces. It uses neither the spherical shape nor the expansion in harmonics, so it holds for any smooth dividing surface, with $\partial_r$ replaced by the normal derivative.

**Route 2** takes the self-adjoint operator as the definition, together with its eigenfunction expansion and Parseval's theorem. It does not presuppose that kinked functions are admissible: it obtains the gradient form as a limit. It needs bounded second angular derivatives of the kink, which a finite $L$ guarantees, and a finite basis for the continuity argument. The parabolic shape of $w$ is a convenience. Any rounding with a unit kink, vanishing with its slope at the shell edges, has $\int w''dx=1$ over the two halves; if $\int|w''|\,dx$ stays bounded, the limit is the same.

**Both routes** need continuous functions. If a function changes by $\eta$ across a shell of thickness $2\varepsilon$, the Cauchy–Schwarz inequality gives $\int|\partial_r\phi|^2dr\ge|\eta|^2/(2\varepsilon)$, which diverges as the shell shrinks. A step therefore has no finite kinetic energy. This is why I kept the components with $l>L$ inside the sphere: deleting them leaves a step, and neither proof of (11) then applies.

Both also need a common Bloch vector and a fixed potential. The bound compares levels with the same index, counted from the bottom of the spectrum of that $H$, core levels included. Neither route uses the radial equation, so (1) and (11) hold for a nonspherical potential and for any admissible $E_l$.

## The term in the APW+lo basis

For two augmented plane waves, with bra $\mathbf Q$, ket $\mathbf K$ and angle $\theta$ between them, insert (4) in (9). The addition theorem $\sum_mY_{lm}(\hat{\mathbf Q})Y_{lm}^*(\hat{\mathbf K})=(2l+1)P_l(\cos\theta)/4\pi$ gives

$$
T^S_{\mathbf Q\mathbf K}=\frac{2\pi R^2}{\Omega}\sum_{l\le L}(2l+1)P_l(\cos\theta)\,j_l(QR)\left[D_l\,j_l(KR)-Kj_l'(KR)\right].
$$

If the bra is a local orbital, $T^S=0$, because the bra vanishes on the surface. If the bra is an augmented plane wave and the ket is a local orbital, the kink $2/R^2$ gives

$$
T^S_{\mathbf Q,\rm lo}=c_{lm}^*(\mathbf Q)\,j_l(QR)=-b\,A_{lm}^*(\mathbf Q).
$$

So local orbitals are affected. Since $h_l\chi_l=E_l\chi_l+b\,u_l$, the spherical part of the Hamiltonian contributes $(E_la+b)A_{lm}^*$ to the piecewise element. With bra and ket exchanged it contributes $E_la\,A_{lm}$. These are not complex conjugates. The surface term cancels the extra $bA_{lm}^*$ and makes the matrix Hermitian.

The local orbitals can also remove a kink. The combination

$$
\phi_{\mathbf K}-\frac{R^2}{2}\sum_{l\le L}\sum_mJ_{lm}\,\chi_lY_{lm} \tag{14}
$$

matches the plane wave in value and slope, and its augmented components are built from $u_l$ and $\dot u_l$. It is the linearised augmented plane wave (LAPW), for which $T^S=0$. The LAPW space is thus a subspace of the APW+lo space with the same $R$, $L$, $E_l$ and $K_{\max}$, and min–max gives

$$
\lambda_n\le\tilde\lambda_n^{\rm APW+lo}\le\tilde\lambda_n^{\rm LAPW}. \tag{15}
$$

## What happens if the term is dropped

Without $T^S$, the energy of kinked functions has no lower bound. Take a radius $R_2>R$ within the cell and the function $\phi=g(r)Y_{00}/r$, with

$$
g=\frac{\sinh\mu r}{\sinh\mu R}\quad(r<R),\qquad g=\frac{\sinh\mu(R_2-r)}{\sinh\mu(R_2-R)}\quad(R<r<R_2),
$$

and $g=0$ beyond. In each region $\nabla^2\phi=\mu^2\phi$, so the piecewise kinetic energy per unit norm is $-\mu^2/2$. As $V$ is bounded above, the piecewise Rayleigh quotient tends to $-\infty$ with increasing $\mu$.

The omitted term is $T^S=\tfrac12\mu[\coth\mu R+\coth\mu(R_2-R)]$; the kink at $R_2$ adds nothing, because $\phi$ vanishes there. By (1), this term restores the positive gradient integral.

## Convergence in $RK_{\max}$ for a model 3d level

For your convergence question, take a model with a compact, nodeless $d$ state. The cell is a sphere of radius $R_c$ with a hard wall, and

$$
V=\frac ZR-\frac Zr\quad(r<R),\qquad V=0\quad(R<r<R_c).
$$

The assumed parameters are $Z=$ 9, $R=$ 2 bohr and $R_c=$ 4 bohr. The numbers below belong to this model, not to copper. All functions vanish at the wall, so the outer flux in Derivation 1 is zero. Angular momentum is conserved, so the bound holds within the sector $l=2$, whose index I now drop from the radial functions.

**Reference level.** For an energy $\lambda<0$, put $p=\sqrt{-2\lambda}$ and $\kappa=\sqrt{2Z/R+p^2}$. The regular inner solution is $r^2e^{-\kappa r}\,{}_1F_1(3-Z/\kappa;6;2\kappa r)$. The outer solution is the combination of

$$
e^{\pm pr}\left[\frac1{pr}\mp\frac3{(pr)^2}+\frac3{(pr)^3}\right]
$$

that vanishes at $R_c$. Equating the logarithmic derivatives at $R$ gives the nodeless level $\lambda_*=$ −0.03503 hartree.

**Basis.** Choose $E_2=Z/R-Z^2/18$, which is 0 hartree here, so that $u\propto r^2e^{-Zr/3}$. The local orbital solves $(h_2-E_2)\chi=-u(R)u$ with $\chi(R)=0$. Writing $\chi$ as $u$ times an unknown function and integrating twice gives

$$
\chi(r)=-2u(R)\,u(r)\int_r^R\frac{dy}{y^2u(y)^2}\int_0^yu(z)^2z^2dz.
$$

Then $a=\int_0^Ru\chi\,r^2dr$ and $b=-u(R)$, and I write $N_\chi=\int_0^R\chi^2r^2dr$.

The plane waves are replaced by their $l=2$ radial parts $j_2(K_nr)$, with $K_nR_c$ the $n$th positive zero of $j_2$. The first $N$ of them are kept, so $K_{\max}=K_N$, and each is augmented as in (3). Define

$$
s_n=j_2(K_nR),\qquad t_n=K_nj_2'(K_nR),\qquad I_{mn}=\int_R^{R_c}j_2(K_mr)\,j_2(K_nr)\,r^2dr,
$$

where $m$ and $n$ now label the waves. The matrices in (10) are:

| Bra, ket | $O$ | $H^{\rm pw}$ | $T^S$ |
|---|---|---|---|
| $m,n$ | $s_ms_n/u(R)^2+I_{mn}$ | $E_2s_ms_n/u(R)^2+\tfrac12K_n^2I_{mn}$ | $\tfrac12R^2s_m(Ds_n-t_n)$ |
| $m$, lo | $as_m/u(R)$ | $(E_2a+b)s_m/u(R)$ | $s_m$ |
| lo, $n$ | $as_n/u(R)$ | $E_2as_n/u(R)$ | $0$ |
| lo, lo | $N_\chi$ | $E_2N_\chi+ab$ | $0$ |

For the second and third waves, the piecewise elements are $H^{\rm pw}_{23}=$ -0.4723 and $H^{\rm pw}_{32}=$ -0.2573 hartree. The surface terms are 0.2245 and 0.0094 hartree respectively. Both sums equal -0.2478 hartree, the value found by integrating the gradient form (6) directly.

**Results.** The table lists the lowest eigenvalue minus $\lambda_*$. The LAPW column uses the combinations (14). The last column uses the APW+lo basis with $T^S$ omitted and $H^{\rm pw}$ replaced by its Hermitian part, which amounts to minimising the real part of the piecewise Rayleigh quotient.

| $N$ | $RK_{\max}$ | APW+lo (meV) | LAPW (meV) | APW+lo without $T^S$ (eV) |
|---|---|---|---|---|
| 2 | 4.55 | 718 | 3600 | 3.35 |
| 3 | 6.16 | 86.4 | 274 | −8.55 |
| 4 | 7.76 | 7.58 | 18.0 | −45.9 |
| 5 | 9.34 | 0.547 | 1.10 | −108 |
| 6 | 10.93 | 0.0364 | 0.0688 | −192 |

With the surface term, the APW+lo error is positive, falls at each increase of the cutoff, and is below 1 meV in the last row. The LAPW error is larger in every row, in agreement with (15).

Without the surface term, the eigenvalue is too high in the first row and lies below $\lambda_*$ in the last three, by more than 1 eV at the largest cutoff. Making the matrix Hermitian by averaging therefore does not restore the bound. With $T^S$ included, (11) holds, and a lower eigenvalue at fixed potential is closer to the corresponding level of $H$.